# Two-branch Lambert solution for a Schottky diode with a low-barrier patch: verification in Python

```python
"""Two-branch Schottky diode: low-barrier patch in parallel with a background.

Result under test: each branch I = S*(exp((V-I*R)/theta)-1) is solved by the
Lambert function W, and the sum has a kink whose largest local ideality is
  n_max = (1+w)^2/(w+2),   w + ln(w^2+w-1) = L,   L = ln(S_patch/S_background),
when background resistance is negligible, V >> theta and S*R/theta << 1.
Symbols: S saturation current (A), R branch resistance (ohm), V bias (V),
theta = kT/e (V), w = (I+S)*R/theta, local ideality n = 1/(theta*dlnI/dV).
Lengths are in cm inside the program. Material values are rough typical ones.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar, root
from scipy.special import ellipkm1, wrightomega

q = const.e
k_ev = const.k / const.e
eps_si = 11.7 * const.epsilon_0 / 100.0      # F/cm
richardson = 112.0                           # A/cm2/K2
phi_patch, phi_back = 0.65, 0.85             # eV
delta = phi_back - phi_patch
radius, area_total, thickness = 30e-4, 0.1, 300e-4
area_patch = np.pi * radius**2
area_back = area_total - area_patch
donors, donor_depth = 1e16, 0.045            # cm^-3, eV
R_TINY = 1e-12                               # ohm, stands for no resistance


def omega(L, steps=8):
    """Solve w + ln(w) = L by Newton iteration on y = ln(w)."""
    L = np.asarray(L, dtype=float)
    y = np.where(L < 1, L, np.log(np.maximum(L, 1.0)))
    for _ in range(steps):
        ey = np.exp(y)
        y = y - (ey + y - L) / (1 + ey)
    return np.exp(y)


def branch(V, ln_s, R, theta):
    """Branch current from the Lambert solution in logarithmic form."""
    ln_alpha = ln_s + np.log(R / theta)
    alpha = np.exp(ln_alpha)
    x = np.asarray(V, dtype=float) / theta
    w = omega(x + ln_alpha + alpha)
    arg = x + alpha - w
    weak = np.where(arg > 30, np.exp(ln_s + arg),
                    np.exp(ln_s) * np.expm1(np.minimum(arg, 30)))
    return np.where(w > 1, theta / R * (w - alpha), weak)


def implicit_current(V, ln_s, R, theta):
    """Reference: root of the defining circuit equation for junction voltage."""
    s = np.exp(ln_s)
    f = lambda vj: vj + R * s * np.expm1(vj / theta) - V
    vj = brentq(f, min(V, 0.0), max(V, 0.0), xtol=1e-16, rtol=1e-15)
    return s * np.expm1(vj / theta)


def ln_sat(T, area, phi):
    return np.log(richardson * T**2 * area) - phi / (k_ev * T)


def band_density(T):
    return 2.8e19 * (T / 300)**1.5


def electrons(T):
    b = band_density(T) / 2 * np.exp(-donor_depth / (k_ev * T))
    return 2 * donors / (1 + np.sqrt(1 + 4 * donors / b))


def mobility(T):
    return 1200.0 * (300 / T)**1.3


def resistances(T):
    rho = 1 / (q * electrons(T) * mobility(T))
    return rho / (4 * radius), rho * thickness / area_back, rho


def currents(V, T, Rp, Rb):
    th = k_ev * T
    return (branch(V, ln_sat(T, area_patch, phi_patch), Rp, th),
            branch(V, ln_sat(T, area_back, phi_back), Rb, th))


def slope(V, T, Rp, Rb):
    th = k_ev * T
    h = 1e-3 * th
    up = np.log(sum(currents(V + h, T, Rp, Rb)))
    down = np.log(sum(currents(V - h, T, Rp, Rb)))
    return th * (up - down) / (2 * h)


def first_dip(T, Rp, Rb):
    """First interior minimum of the log slope: (V, n, later peak slope)."""
    V = np.linspace(5 * k_ev * T, 0.85, 4000)
    s = slope(V, T, Rp, Rb)
    mid = s[1:-1]
    hit = np.where((mid < s[:-2]) & (mid < s[2:]) & (mid < 0.999))[0]
    if len(hit) == 0:
        return None
    i = hit[0] + 1
    r = minimize_scalar(lambda v: float(slope(v, T, Rp, Rb)),
                        bounds=(V[i - 1], V[i + 1]), method="bounded",
                        options={"xatol": 1e-8})
    return r.x, 1 / r.fun, s[i:].max()


def log_ratio(T):
    return delta / (k_ev * T) - np.log(area_back / area_patch)


def dip_law(L):
    w = brentq(lambda u: u + np.log(u * u + u - 1) - L,
               (np.sqrt(5) - 1) / 2 + 1e-12, max(L, 0) + 5)
    return w, (1 + w)**2 / (w + 2)


# Lambert solver against library values and the defining equation
grid = np.linspace(-60, 60, 2401)
ref = np.real(wrightomega(grid))
steps_needed = next(m for m in range(1, 20)
                    if np.max(np.abs(omega(grid, m) / ref - 1)) < 1e-12)
assert steps_needed <= 8
worst = 0.0
for T in (120.0, 200.0, 300.0):
    Rp, Rb, _ = resistances(T)
    for V in (-0.3, -0.01, 0.001, 0.1, 0.3, 0.5, 0.6, 0.7, 0.8):
        for area, phi, R in ((area_patch, phi_patch, Rp),
                             (area_back, phi_back, Rb)):
            ls = ln_sat(T, area, phi)
            exact = implicit_current(V, ls, R, k_ev * T)
            got = float(branch(V, ls, R, k_ev * T))
            worst = max(worst, abs(got / exact - 1))
assert worst < 1e-10

# Purely numerical stress case at 10 K, where the plain formula fails
th10, R10, V10 = k_ev * 10, 10.0, 0.9
ls10 = ln_sat(10.0, area_patch, phi_patch)
with np.errstate(all="ignore"):
    plain = np.exp(ls10) * R10 / th10 * np.exp(V10 / th10)
assert not np.isfinite(plain)
mp.mp.dps = 40
big = mp.exp(mp.mpf(V10 / th10) + mp.mpf(ls10) + mp.log(R10 / th10))
stress_ref = float(th10 / R10 * mp.lambertw(big).real)
stress = float(branch(V10, ls10, R10, th10))
assert abs(stress / stress_ref - 1) < 1e-10


# Spreading resistance from the potential of current rings on a half-space
def disc_potential(r, weight):
    """Surface potential in units rho*I/a; weight = density*cos(t), s=sin(t)."""
    def f(t):
        s = np.sin(t)
        p = max(((r - s) / (r + s))**2, 1e-300)
        return weight(t) * s * 4 * ellipkm1(p) / (r + s) / (2 * np.pi)
    t0 = np.arcsin(r)
    return (quad(f, 0, t0, epsabs=1e-9)[0]
            + quad(f, t0, np.pi / 2, epsabs=1e-9)[0])


equi = [disc_potential(r, lambda t: 1 / (2 * np.pi)) for r in (0.1, 0.5, 0.9)]
assert np.max(np.abs(np.array(equi) - 0.25)) < 1e-6
nodes, weights = np.polynomial.legendre.leggauss(24)
rr = (nodes + 1) / 2
uniform = sum(wt * r * disc_potential(r, lambda t: np.cos(t) / np.pi)
              for r, wt in zip(rr, weights))
assert abs(uniform - 8 / (3 * np.pi**2)) < 1e-4

# Dip law: depends on L alone; changing the patch resistance only moves it
for T in (120.0, 200.0, 300.0):
    th = k_ev * T
    for scale in (0.1, 1.0, 10.0):
        Rp = scale * resistances(T)[0]
        v_num, n_num, _ = first_dip(T, Rp, R_TINY)
        w, n_law = dip_law(log_ratio(T))
        ln_alpha = ln_sat(T, area_patch, phi_patch) + np.log(Rp / th)
        assert abs(n_num / n_law - 1) < 1e-3
        assert abs(v_num - th * (w + np.log(w) - ln_alpha)) < 0.02 * th

# Temperature at which the kink reaches local ideality two
T_two = delta / k_ev / (np.log(area_back / area_patch)
                        + np.sqrt(3) + np.log(2 + np.sqrt(3)))
T_two_num = brentq(lambda T: first_dip(T, resistances(T)[0], R_TINY)[1] - 2,
                   190, 220, xtol=1e-4)
T_two_full = brentq(lambda T: first_dip(T, *resistances(T)[:2])[1] - 2,
                    190, 220, xtol=1e-4)
assert abs(T_two_num - T_two) < 0.1

# Example at 120 K: crossover, recovery, and controls
T0 = 120.0
th = k_ev * T0
Rp, Rb, rho = resistances(T0)
L0 = log_ratio(T0)
ln_alpha = ln_sat(T0, area_patch, phi_patch) + np.log(Rp / th)


def crossing(Rback):
    def f(v):
        ip, ib = currents(v, T0, Rp, Rback)
        return float(np.log(ip / ib))
    return brentq(f, 0.5, 0.85, xtol=1e-13)


vx_ideal = crossing(R_TINY)
assert abs(vx_ideal - th * (L0 + np.log(L0) - ln_alpha)) < 1e-6
drop = float(currents(vx_ideal, T0, Rp, R_TINY)[0]) * Rp
assert abs(drop - (delta - th * np.log(area_back / area_patch))) < 1e-6
vx = crossing(Rb)
ipx, ibx = (float(i) for i in currents(vx, T0, Rp, Rb))
v_dip, n_dip, peak = first_dip(T0, Rp, Rb)
ratio_eps = L0 * Rb / Rp
peak_est = 1 / (1 + np.sqrt(ratio_eps))**2
assert abs(peak / peak_est - 1) < 0.10       # neglected terms are of order 1/L
peak_blunt = first_dip(T0, Rp, Rp / L0)[2]
assert abs(peak_blunt / 0.25 - 1) < 0.20     # same neglected terms, larger here
vv = np.linspace(0.3, 0.68, 300)
assert np.min(slope(vv, T0, R_TINY, R_TINY)) > 0.999   # no resistance: no kink
vb = np.linspace(0.45, 0.85, 800)
only_back = np.log(branch(vb, ln_sat(T0, area_back, phi_back), Rb, th))
assert np.all(np.diff(only_back, 2) < 1e-9)            # no patch: no kink

# Sizes of neglected effects
xi = th * np.log(band_density(T0) / electrons(T0))
v_pa = brentq(lambda v: float(np.log(sum(currents(v, T0, Rp, Rb)) / 1e-12)),
              0.1, 0.6)
ip_dip, ib_dip = (float(i) for i in currents(v_dip, T0, Rp, Rb))
bend_pa = phi_patch - xi - v_pa
bend_p = phi_patch - xi - (v_dip - ip_dip * Rp)
bend_px = phi_patch - xi - (vx - ipx * Rp)
bend_b = phi_back - xi - (v_dip - ib_dip * Rb)
assert min(bend_pa, bend_p, bend_px, bend_b) > 0       # all below flat band


def field(bend):
    return np.sqrt(2 * q * donors * bend / eps_si)


def image(bend):
    return np.sqrt(q * field(bend) / (4 * np.pi * eps_si))


L_image = L0 - (image(bend_b) - image(bend_p)) / th
e00 = const.hbar / 2 * np.sqrt(donors * 1e6 /
                               (0.26 * const.m_e * eps_si * 100))
xt = e00 / th
tunnel_gain = np.exp(bend_pa / th * (1 - np.tanh(xt) / xt))
pinch = (delta / radius) / field(bend_b)     # pinch-off needs a value above 1
n_i = (np.sqrt(band_density(T0) * 1.8e19 * (T0 / 300)**1.5)
       * np.exp(-1.16 / (2 * th)))
width = np.sqrt(2 * eps_si * (phi_back - xi - v_pa) / (q * donors))
recomb = area_back * q * n_i * width / (2 * 1e-6) * np.exp(v_pa / (2 * th))
heating = vx * ipx / (4 * 1.5 * radius)
wafer = 2 * sum((-1)**m / (4 * np.pi * m * thickness)
                for m in range(1, 20001)) * 4 * radius
v_emit = richardson * T0**2 / (q * band_density(T0))
bethe = mobility(T0) * field(bend_p) / v_emit

sp = np.exp(ln_sat(T0, area_patch, phi_patch))
sb = np.exp(ln_sat(T0, area_back, phi_back))


def shared(u):
    ip, ib = sp * np.expm1(u[0]), sb * np.expm1(u[1])
    return [u[0] + (Rp * ip + Rb * ib - vx) / th,
            u[1] + (Rb * (ip + ib) - vx) / th]


sol = root(shared, [(vx - ipx * Rp) / th, (vx - ibx * Rb) / th], tol=1e-11)
assert np.max(np.abs(shared(sol.x))) < 1e-7
i_shared = sp * np.expm1(sol.x[0]) + sb * np.expm1(sol.x[1])

print(f"barriers patch, background: {phi_patch:.2f}, {phi_back:.2f} eV")
print(f"patch radius {radius*1e4:.0f} um, wafer {thickness*1e4:.0f} um")
print(f"areas patch, background: {area_patch:.3e}, {area_back:.5f} cm2")
print(f"donors {donors:.1e} cm^-3, A* {richardson:.0f} A/cm2/K2")
print(f"ln(area ratio): {np.log(area_back/area_patch):.3f}")
print(f"Newton steps for 1e-12 accuracy: {steps_needed}")
print(f"worst relative error against root finding: {worst:.1e}")
print(f"10 K stress current, solver and reference: {stress:.6e}, "
      f"{stress_ref:.6e} A")
print(f"disc resistance*a/rho, equipotential: {equi[1]:.5f}")
print(f"disc resistance*a/rho, uniform density: {uniform:.5f}")
print("T(K)  R_patch(ohm) R_back(ohm)  L  n_max law  n_max full model")
for T in (300.0, 200.0, 150.0, 120.0):
    a, b, _ = resistances(T)
    d = first_dip(T, a, b)
    full = "no dip" if d is None else f"{d[1]:.3f}"
    print(f"{T:.0f}  {a:.2f}  {b:.4f}  {log_ratio(T):.3f}  "
          f"{dip_law(log_ratio(T))[1]:.3f}  {full}")
print(f"T for n_max=2: law {T_two:.2f}, numerical {T_two_num:.2f}, "
      f"with R_back {T_two_full:.2f} K")
print(f"120 K: kT {th*1e3:.3f} meV, electrons {electrons(T0):.3e} cm^-3")
print(f"120 K: mobility {mobility(T0):.0f} cm2/Vs, resistivity {rho:.4f} ohm cm")
print(f"120 K: saturation currents patch {sp:.3e}, background {sb:.3e} A")
print("120 K table: V(V)  I_patch(A)  I_back(A)  I_total(A)  local n")
for V in (0.35, 0.45, 0.50, 0.55, 0.60, 0.65, 0.70):
    a, b = currents(V, T0, Rp, Rb)
    print(f"{V:.2f}  {a:.3e}  {b:.3e}  {a+b:.3e}  "
          f"{1/slope(V, T0, Rp, Rb):.3f}")
print(f"dip: V {v_dip:.4f} V, n {n_dip:.3f}, w by law {dip_law(L0)[0]:.3f}")
print(f"crossover without R_back: {vx_ideal:.4f} V, patch drop {drop:.4f} V")
print(f"crossover with R_back: {vx:.4f} V, patch current {ipx*1e3:.3f} mA")
print(f"recovered slope: {peak:.3f}, estimate {peak_est:.3f}, "
      f"epsilon {ratio_eps:.4f}")
print(f"recovered slope when epsilon=1: {peak_blunt:.3f}")
print(f"bias at 1 pA: {v_pa:.4f} V")
print(f"patch band bending at dip, crossover: {bend_p/th:.2f}, "
      f"{bend_px/th:.2f} kT")
print(f"background band bending at dip: {bend_b/th:.2f} kT")
print(f"image lowering, patch at 1 pA and dip: {image(bend_pa)*1e3:.1f}, "
      f"{image(bend_p)*1e3:.1f} meV")
print(f"image lowering, background at dip: {image(bend_b)*1e3:.1f} meV")
print(f"n_max law with image-shifted L={L_image:.2f}: {dip_law(L_image)[1]:.3f}")
print(f"tunnelling: E00 {e00*1e3:.3f} meV, exponential factor without prefactor at 1 pA {tunnel_gain:.3f}")
print(f"pinch-off parameter at dip (needs >1): {pinch:.2e}")
print(f"recombination current at 1 pA bias (1 us): {recomb:.1e} A")
print(f"degeneracy, electrons/band density: {electrons(T0)/band_density(T0):.2e}")
print(f"formal drift/emission velocity at dip: {bethe:.1f}")
print(f"shared resistance, total current change: {100*(i_shared/(ipx+ibx)-1):.2f} %")
print(f"finite wafer, patch resistance change: {100*wafer:.2f} %")
print(f"patch self-heating at crossover (1.5 W/cmK): {heating:.3f} K")
print(f"voltage shift if A* is halved: {th*np.log(2)*1e3:.2f} mV")
print("done: every assertion held")
```

Printed output:

```
barriers patch, background: 0.65, 0.85 eV
patch radius 30 um, wafer 300 um
areas patch, background: 2.827e-05, 0.09997 cm2
donors 1.0e+16 cm^-3, A* 112 A/cm2/K2
ln(area ratio): 8.171
Newton steps for 1e-12 accuracy: 5
worst relative error against root finding: 1.5e-14
10 K stress current, solver and reference: 2.521805e-02, 2.521805e-02 A
disc resistance*a/rho, equipotential: 0.25000
disc resistance*a/rho, uniform density: 0.27019
T(K)  R_patch(ohm) R_back(ohm)  L  n_max law  n_max full model
300  43.52  0.1567  -0.434  1.112  1.123
200  26.04  0.0938  3.434  2.169  2.171
150  18.69  0.0673  7.302  4.405  4.406
120  15.61  0.0562  11.170  7.238  7.238
T for n_max=2: law 206.86, numerical 206.86, with R_back 206.95 K
120 K: kT 10.341 meV, electrons 8.439e+15 cm^-3
120 K: mobility 3949 cm2/Vs, resistivity 0.1873 ohm cm
120 K: saturation currents patch 2.292e-26, background 3.229e-31 A
120 K table: V(V)  I_patch(A)  I_back(A)  I_total(A)  local n
0.35  1.147e-11  1.616e-16  1.147e-11  1.000
0.45  1.816e-07  2.560e-12  1.816e-07  1.000
0.50  2.212e-05  3.222e-10  2.212e-05  1.033
0.55  8.267e-04  4.055e-08  8.267e-04  2.247
0.60  3.145e-03  5.104e-06  3.150e-03  5.703
0.65  5.929e-03  6.402e-04  6.569e-03  5.324
0.70  8.866e-03  5.876e-02  6.762e-02  1.498
dip: V 0.6289 V, n 7.238, w by law 7.128
crossover without R_back: 0.6753 V, patch drop 0.1155 V
crossover with R_back: 0.6757 V, patch current 7.428 mA
recovered slope: 0.691, estimate 0.694, epsilon 0.0402
recovered slope when epsilon=1: 0.286
bias at 1 pA: 0.3248 V
patch band bending at dip, crossover: 2.44, 1.99 kT
background band bending at dip: 14.65 kT
image lowering, patch at 1 pA and dip: 18.6, 10.4 meV
image lowering, background at dip: 16.3 meV
n_max law with image-shifted L=10.60: 6.797
tunnelling: E00 1.065 meV, exponential factor without prefactor at 1 pA 1.091
pinch-off parameter at dip (needs >1): 3.08e-03
recombination current at 1 pA bias (1 us): 3.2e-18 A
degeneracy, electrons/band density: 1.19e-03
formal drift/emission velocity at dip: 24.6
shared resistance, total current change: -2.06 %
finite wafer, patch resistance change: -4.41 %
patch self-heating at crossover (1.5 W/cmK): 0.279 K
voltage shift if A* is halved: 7.17 mV
done: every assertion held
```
